# How much charged oxygen can a depleted thick oxide hold?: a program that tests the result

```python
"""Largest density of singly charged oxygen adsorbates on a thick n-type oxide.

Result under test: N_s = N_d*W = sqrt(2*eps*N_d*V/q), where
  N_s  surface charges per area        N_d  shallow ionised donor density
  W    depletion width                 V    upward band bending (volts)
  eps  permittivity of the oxide       q    elementary charge
The reference is a finite-difference Poisson solution with Fermi-Dirac
electrons, whose space charge is counted directly. Internal units are SI.
"""
import numpy as np
import mpmath as mp
from scipy.constants import e, k, hbar, m_e, epsilon_0, pi
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

NM, PER_CM2, PER_CM3 = 1e-9, 1e4, 1e6
eps_r, donors, bending = 10.0, 1e18 * PER_CM3, 0.5
eps = eps_r * epsilon_0
mass_ratio, hole_mass_ratio, gap = 0.2, 1.0, 2.8      # rough, In2O3-like
breakdown_field, site_density = 3e8, 1e15 * PER_CM2   # rough
T_room, T_sensor = 300.0, 573.0
deep_density, deep_depth = 1e18 * PER_CM3, 0.2        # illustrative
charge_height = 0.2 * NM                              # illustrative

# Fermi-Dirac integrals by Gauss-Legendre quadrature in t = sqrt(energy/kT)
nodes, weights = np.polynomial.legendre.leggauss(80)
t = 3.5 * (nodes + 1)
w = 3.5 * weights


def fermi_integrals(eta):
    """Return F_1/2, its derivative, and F_3/2 (normalised to exp(eta))."""
    f = expit(np.atleast_1d(eta)[:, None] - t**2)
    c = 4 / np.sqrt(pi)
    return (c * (f @ (w * t**2)), c * ((f * (1 - f)) @ (w * t**2)),
            2 * c / 3 * (f @ (w * t**4)))


def band_density(ratio, T):
    return 2 * (ratio * m_e * k * T / (2 * pi * hbar**2))**1.5


def bulk_eta(nd, T):
    """Bulk Fermi level above the conduction band edge, in units of kT."""
    nc = band_density(mass_ratio, T)
    return brentq(lambda y: float(fermi_integrals(y)[0][0]) / nc**0 - nd / nc,
                  -15, 10)


def depletion_width(V, nd):
    return np.sqrt(2 * eps * V / (e * nd))


def pressure_density(V, nd, T):
    """Surface charge from the first integral with electron pressure."""
    vt, nc, eta = k * T / e, band_density(mass_ratio, T), bulk_eta(nd, T)
    p = vt * nc * fermi_integrals(np.array([eta, eta - V / vt]))[2]
    return np.sqrt(2 * eps / e * (nd * V - (p[0] - p[1])))


def solve_film(V, nd, L, T, cells=2000, deep=0.0, depth=0.0):
    """Newton solution for band bending psi(x); zero field at the back."""
    vt, nc, eta = k * T / e, band_density(mass_ratio, T), bulk_eta(nd, T)
    x = np.linspace(0, L, cells + 1)
    h = x[1]
    psi = V * np.clip(1 - x / depletion_width(V, nd), 0, None)**2

    def charge(p):
        F, dF, _ = fermi_integrals(eta - p / vt)
        ion = expit((p - depth) / vt - np.log(2))
        rho = nd - nc * F + deep * ion
        slope = nc * dF / vt + deep * ion * (1 - ion) / vt
        return rho, slope

    for _ in range(200):
        rho, slope = charge(psi)
        res = np.empty(cells)
        res[:-1] = (psi[:-2] - 2 * psi[1:-1] + psi[2:]) / h**2
        res[-1] = 2 * (psi[-2] - psi[-1]) / h**2
        res -= e * rho[1:] / eps
        bands = np.zeros((3, cells))
        bands[0, 1:] = 1 / h**2
        bands[1] = -2 / h**2 - e * slope[1:] / eps
        bands[2, :-1] = 1 / h**2
        bands[2, -2] = 2 / h**2
        step = solve_banded((1, 1), bands, -res)
        psi[1:] += np.clip(step, -0.05, 0.05)
        if np.max(np.abs(step)) < 1e-8:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    return x, psi, trapezoid(charge(psi)[0], x)


# Fermi integral against the polylogarithm
polylog_value = float(-mp.polylog(1.5, -mp.exp(-0.7)).real)
assert abs(fermi_integrals(-0.7)[0][0] / polylog_value - 1) < 1e-8

# Headline estimate and the full solution for a thick film
W = depletion_width(bending, donors)
N_dep = donors * W
x, psi, N_full = solve_film(bending, donors, 100 * NM, T_room)
N_coarse = solve_film(bending, donors, 100 * NM, T_room, cells=1000)[2]
mesh_shift = abs(N_full / N_coarse - 1)
assert mesh_shift < 1e-3
assert abs(N_dep / N_full - 1) < 0.05       # electron tail is of order kT/2qV
surface_slope = (3 * psi[0] - 4 * psi[1] + psi[2]) / (2 * x[1])
assert abs(surface_slope * eps / e / N_full - 1) < 1e-3
surface_field = e * N_dep / eps
assert abs(surface_field / (2 * bending / W) - 1) < 1e-12

# First integral against direct charge count, several bendings and dopings
for V, nd, T in [(0.5, 1e24, T_room), (0.25, 1e24, T_room),
                 (1.0, 1e24, T_room), (0.5, 1e23, T_room),
                 (0.5, 1e24, T_sensor)]:
    counted = solve_film(V, nd, 5 * depletion_width(V, nd), T)[2]
    assert abs(counted / pressure_density(V, nd, T) - 1) < 1e-3
N_hot = pressure_density(bending, donors, T_sensor)

# Film thickness
thicknesses = [10, 20, 30, 50]
N_film = [solve_film(bending, donors, L * NM, T_room)[2] for L in thicknesses]
assert abs(N_film[0] / (donors * 10 * NM) - 1) < 0.01
assert abs(N_film[1] / (donors * 20 * NM) - 1) < 0.01
assert abs(N_film[3] / N_full - 1) < 2e-3

# Deep donors that ionise only inside the depletion layer
vt = k * T_room / e
N_deep = solve_film(bending, donors, 100 * NM, T_room,
                    deep=deep_density, depth=deep_depth)[2]
N_deep_formula = np.sqrt(pressure_density(bending, donors, T_room)**2
                         + 2 * eps / e * deep_density
                         * (bending - deep_depth - vt * np.log(2)))
assert abs(N_deep / N_deep_formula - 1) < 3e-3

# Saturation: free-energy minimum against the level-filling condition
field_energy = quad(lambda s: 0.5 * eps * (surface_field * (1 - s))**2 * W,
                    0, 1)[0]
assert abs(field_energy / (e**2 * N_dep**3 / (6 * eps * donors)) - 1) < 1e-9


def bending_of(N):
    return e * N**2 / (2 * eps * donors)


coverages = [1e12, 1e13, 1e14, 1e15]
charged = []
for cover in coverages:
    total = cover * PER_CM2

    def free_energy(u):
        entropy = u * np.log(u) + (1 - u) * np.log1p(-u)
        return (e * (u * total)**3 / (6 * eps * donors) / total
                - bending * u + vt * entropy)

    best = minimize_scalar(free_energy, bounds=(1e-9, 1 - 1e-12),
                           method="bounded", options={"xatol": 1e-11}).x
    root = brentq(lambda u: bending_of(u * total) - bending
                  + vt * np.log(u / (1 - u)), 1e-12, 1 - 1e-14)
    assert abs(best / root - 1) < 1e-4
    charged.append(root * total)

# Work-function reading of the 0.5 V
outer_drop = e * N_dep * charge_height / epsilon_0
b = eps_r * charge_height
N_work = donors * (np.sqrt(W**2 + b**2) - b)
N_root = brentq(lambda y: bending_of(y * 1e16)
                + e * y * 1e16 * charge_height / epsilon_0 - bending, 0, 10)
assert abs(N_work / (N_root * 1e16) - 1) < 1e-8

# Tunnelling exponent at the base of the barrier
mass = mass_ratio * m_e
E00 = hbar / 2 * np.sqrt(donors / (mass * eps))
wkb = quad(lambda s: 2 * W / hbar
           * np.sqrt(2 * mass * e * bending * (1 - s)**2), 0, 1)[0]
assert abs(wkb / (bending / E00) - 1) < 1e-8
assert wkb > bending / vt

# Holes at the surface, at the hotter temperature
vt_hot = k * T_sensor / e
fermi_above_valence = gap - bending + bulk_eta(donors, T_sensor) * vt_hot
holes = band_density(hole_mass_ratio, T_sensor) * np.exp(
    -fermi_above_valence / vt_hot)
assert holes < 1e-6 * donors

# Discreteness: one charge on the interface, checked by its electric flux
spacing = 1 / np.sqrt(N_dep)


def point_potential(r):
    return e / (2 * pi * epsilon_0 * (1 + eps_r) * r)


r0 = spacing / 2
dr = 1e-4 * r0
radial_field = (point_potential(r0 - dr) - point_potential(r0 + dr)) / (2 * dr)
flux = quad(lambda a: 2 * pi * r0**2 * np.sin(a) * radial_field
            * (epsilon_0 if a < pi / 2 else eps), 0, pi, points=[pi / 2])[0]
assert abs(flux / e - 1) < 1e-6


def percent(N, reference=N_dep):
    return 100 * (N / reference - 1)


print(f"Donor density: {donors/PER_CM3:.1e} cm^-3")
print(f"Relative permittivity: {eps_r:.0f}")
print(f"Band bending: {bending:.2f} V")
print(f"Electron mass (rough): {mass_ratio:.1f} m0")
print(f"Depletion width W: {W/NM:.2f} nm")
print(f"Adsorbate density, depletion formula: {N_dep/PER_CM2:.3e} cm^-2")
print(f"Same density: {N_dep*NM**2:.4f} nm^-2")
print(f"Site density (rough): {site_density/PER_CM2:.1e} cm^-2")
print(f"Charged fraction of sites: {100*N_dep/site_density:.2f} %")
print(f"Full Poisson, 300 K: {N_full/PER_CM2:.3e} cm^-2")
print(f"  change from formula: {percent(N_full):.1f} %")
print(f"  mesh shift, 1000 to 2000 cells: {100*mesh_shift:.1e} %")
print(f"kT/q at 300 K: {1000*vt:.2f} mV")
print(f"Bulk Fermi level minus band edge, 300 K: "
      f"{1000*vt*bulk_eta(donors, T_room):.1f} meV")
print(f"With electron tail, 573 K: {N_hot/PER_CM2:.3e} cm^-2")
print(f"  change from formula: {percent(N_hot):.1f} %")
for L, N in zip(thicknesses, N_film):
    print(f"Film {L} nm thick: {N/PER_CM2:.3e} cm^-2")
for cover, N in zip(coverages, charged):
    print(f"Total adsorbed {cover:.0e} cm^-2: charged "
          f"{N/PER_CM2:.3e} cm^-2, bending {bending_of(N):.3f} V")
print(f"Deep donors: {deep_density/PER_CM3:.1e} cm^-3, "
      f"{deep_depth:.1f} eV below Fermi level")
print(f"  density with deep donors: {N_deep/PER_CM2:.3e} cm^-2")
print(f"  change from full Poisson: {percent(N_deep, N_full):.1f} %")
print(f"Height of adsorbate charge: {charge_height/NM:.1f} nm")
print(f"  extra work-function change: {outer_drop:.3f} V")
print(f"  density if 0.5 V is the total: {N_work/PER_CM2:.3e} cm^-2")
print(f"  change from formula: {percent(N_work):.1f} %")
print(f"Surface field in oxide: {surface_field/1e8:.3f} MV/cm")
print(f"Breakdown field (rough): {breakdown_field/1e8:.1f} MV/cm")
print(f"  surface field / breakdown: {surface_field/breakdown_field:.2f}")
print(f"Tunnelling energy E00: {1000*E00:.1f} meV")
print(f"  tunnelling exponent at barrier base: {wkb:.1f}")
print(f"  thermal exponent qV/kT, 300 K: {bending/vt:.1f}")
print(f"Gap (rough): {gap:.1f} eV; hole mass (rough): "
      f"{hole_mass_ratio:.1f} m0")
print(f"  surface holes, 573 K: {holes/PER_CM3:.1e} cm^-3")
print(f"Mean adsorbate spacing: {spacing/NM:.2f} nm")
print(f"  one-charge potential at half spacing: "
      f"{1000*point_potential(r0):.0f} mV")
print("PASS")
```

Printed output:

```
Donor density: 1.0e+18 cm^-3
Relative permittivity: 10
Band bending: 0.50 V
Electron mass (rough): 0.2 m0
Depletion width W: 23.51 nm
Adsorbate density, depletion formula: 2.351e+12 cm^-2
Same density: 0.0235 nm^-2
Site density (rough): 1.0e+15 cm^-2
Charged fraction of sites: 0.24 %
Full Poisson, 300 K: 2.284e+12 cm^-2
  change from formula: -2.8 %
  mesh shift, 1000 to 2000 cells: 6.0e-05 %
kT/q at 300 K: 25.85 mV
Bulk Fermi level minus band edge, 300 K: -16.9 meV
With electron tail, 573 K: 2.228e+12 cm^-2
  change from formula: -5.2 %
Film 10 nm thick: 1.000e+12 cm^-2
Film 20 nm thick: 1.997e+12 cm^-2
Film 30 nm thick: 2.283e+12 cm^-2
Film 50 nm thick: 2.284e+12 cm^-2
Total adsorbed 1e+12 cm^-2: charged 1.000e+12 cm^-2, bending 0.090 V
Total adsorbed 1e+13 cm^-2: charged 2.419e+12 cm^-2, bending 0.530 V
Total adsorbed 1e+14 cm^-2: charged 2.562e+12 cm^-2, bending 0.594 V
Total adsorbed 1e+15 cm^-2: charged 2.686e+12 cm^-2, bending 0.653 V
Deep donors: 1.0e+18 cm^-3, 0.2 eV below Fermi level
  density with deep donors: 2.887e+12 cm^-2
  change from full Poisson: 26.4 %
Height of adsorbate charge: 0.2 nm
  extra work-function change: 0.085 V
  density if 0.5 V is the total: 2.159e+12 cm^-2
  change from formula: -8.1 %
Surface field in oxide: 0.425 MV/cm
Breakdown field (rough): 3.0 MV/cm
  surface field / breakdown: 0.14
Tunnelling energy E00: 13.1 meV
  tunnelling exponent at barrier base: 38.1
  thermal exponent qV/kT, 300 K: 19.3
Gap (rough): 2.8 eV; hole mass (rough): 1.0 m0
  surface holes, 573 K: 2.2e+00 cm^-3
Mean adsorbate spacing: 6.52 nm
  one-charge potential at half spacing: 80 mV
PASS
```
